\section*{Is the double-counting term a harmless constant?}

\section{What is subtracted}

\textbf{Q:} When I add a Hubbard repulsion $U$ to a density-functional band structure, part of that repulsion is already in the bands, so I subtract a double-counting energy $E_{\rm dc}$. It is one number. A number drops out of every energy difference, so I see no reason to worry about whether I use the fully localised form or the around-mean-field form.

\textbf{A:} Let us test that on the gap for $N$ electrons,
\begin{equation}
G=E(N+1)+E(N-1)-2E(N),
\end{equation}
where $E(N)$ is the ground-state energy. If the same number $C$ is subtracted from every $E(N)$, then $G$ changes by $-C-C+2C=0$. For a number you are right. But what do you put into the Hamiltonian that you diagonalize?

\textbf{Q:} The correction depends on the occupation $N_d$ of the correlated shell, so I take its derivative and shift the $d$ level.

\textbf{A:} Then it is no longer a number. Expand about the occupation $N_d^0$ at which the correction is evaluated, with $N_d=\langle\hat n_d\rangle$:
\begin{equation}
-E_{\rm dc}(N_d)\simeq -E_{\rm dc}(N_d^0)+\mu_{\rm dc}N_d^0-\mu_{\rm dc}\langle\hat n_d\rangle ,
\qquad \mu_{\rm dc}=\frac{dE_{\rm dc}}{dN_d}\bigg|_{N_d^0}.
\end{equation}
The first two terms are numbers. The last is the expectation value of the operator $-\mu_{\rm dc}\hat n_d$, and this operator enters the Hamiltonian. I keep $\mu_{\rm dc}$ fixed when an electron is added or removed, so that all energies in $G$ belong to one Hamiltonian.

\textbf{Q:} An operator that counts electrons can still be absorbed in the chemical potential.

\textbf{A:} If it counts all of them, yes. When every orbital of the model gets the same shift, the correction is $-\mu_{\rm dc}\hat N$, and $G$ changes by
\begin{equation}
-\mu_{\rm dc}\left[(N+1)+(N-1)-2N\right]=0 .
\end{equation}
Take two equivalent correlated orbitals with hopping element $-t$ and two electrons. With one electron the energy is $-t$. With three, one orbital is doubly occupied and the hole hops, which gives $U-t$. With two, the covalent singlet (energy 0) couples with strength $2t$ to the even combination of the two doubly occupied states (energy $U$), so $E(2)=\tfrac12\left(U-\sqrt{U^2+16t^2}\right)$. Hence
\begin{equation}
G=(U-t)+(-t)-2E(2)=\sqrt{U^2+16t^2}-2t .
\end{equation}
For $U=0.30$ and $t=0.04$ hartree this is $0.34-0.08=0.26$ hartree. Diagonalization gives the same value with no shift and with a common shift of 0.21 hartree. Your belief holds here, as long as $\mu_{\rm dc}$ is kept fixed. If $E_{\rm dc}$ were instead re-evaluated at the occupation belonging to each electron number, its curvature would enter the gap of this small system, and that curvature differs between the two forms. The belief also fails if the two orbitals receive different shifts: a difference of 0.03 hartree lowers the gap to 0.255 hartree.

\section{A ligand orbital enters}

\textbf{Q:} And if only one of the two orbitals is correlated?

\textbf{A:} Let $d$ be correlated and $p$ be a ligand orbital without repulsion or correction. With $\hat N=\hat n_d+\hat n_p$,
\begin{equation}
-\mu_{\rm dc}\hat n_d=-\mu_{\rm dc}\hat N+\mu_{\rm dc}\hat n_p .
\end{equation}
The chemical potential absorbs the first term. What remains raises the ligand level by $\mu_{\rm dc}$. Hopping changes $\hat n_d$, so this remainder is not a constant at fixed $N$.

Let $\Delta$ be the reference distance $\varepsilon_d-\varepsilon_p$, which already contains some mean-field repulsion. Put $\varepsilon_p=0$ and $D=\Delta-\mu_{\rm dc}$. Then
\begin{equation}
\hat H=D\,\hat n_d+U\hat n_{d\uparrow}\hat n_{d\downarrow}
-t\sum_\sigma\left(d_\sigma^\dagger p_\sigma+p_\sigma^\dagger d_\sigma\right).
\end{equation}
I take three electrons, which is one hole in the full $d$ and $p$ shells.

\textbf{Q:} Then the two forms of $\mu_{\rm dc}$ have to be specified.

\textbf{A:} Both come from counting pairs. Take a shell of $M$ orbitals, $2M$ spin orbitals, with the same $U$ for every pair and no Hund exchange. In the fully localised form (FLL) the spin orbitals are full or empty, and $N_d$ electrons make $N_d(N_d-1)/2$ pairs:
\begin{equation}
E_{\rm FLL}=\frac U2N_d(N_d-1),\qquad
\mu_{\rm FLL}=U\left(N_d-\tfrac12\right).
\end{equation}
In the around-mean-field form (AMF) each spin orbital is occupied independently with probability $N_d/(2M)$. There are $M(2M-1)$ pairs of spin orbitals, so
\begin{equation}
E_{\rm AMF}=U\,M(2M-1)\frac{N_d^2}{4M^2},\qquad
\mu_{\rm AMF}=UN_d\left(1-\frac1{2M}\right).
\end{equation}
Subtracting gives
\begin{equation}
\mu_{\rm FLL}-\mu_{\rm AMF}=-\frac U2+\frac{UN_d}{2M}
=\frac U2\left(\frac{N_d}{M}-1\right).
\end{equation}
At the same $N_d$ the two potentials agree at half filling, $N_d=M$, although the energies do not. Above it FLL pushes the $d$ level lower. For our single orbital, $\mu_{\rm AMF}=UN_d/2$.

\section{The gap with three electrons}

\textbf{Q:} Can the gap be found without approximation?

\textbf{A:} Yes, one electron number at a time. With four electrons both orbitals are full and nothing can hop:
\begin{equation}
E(4)=2D+U\equiv A .
\end{equation}
With three, the hole is on $p$ (energy $2D+U$) or on $d$ (energy $D$), and the two states couple with strength $t$. Their mean is $(3D+U)/2$ and half their difference is $(D+U)/2$, so
\begin{equation}
E(3)=\frac{3D+U}{2}-\sqrt{\left(\frac{D+U}{2}\right)^2+t^2}.
\end{equation}
With two electrons the singlets are $d^2$, the covalent state $S$ and $p^2$, with energies $A$, $D$ and 0. Here
\begin{equation}
|S\rangle=\frac1{\sqrt2}\left(d_\uparrow^\dagger p_\downarrow^\dagger-d_\downarrow^\dagger p_\uparrow^\dagger\right)|0\rangle .
\end{equation}
Moving one electron out of $d_\uparrow^\dagger d_\downarrow^\dagger|0\rangle$ gives
\begin{equation}
-t\left(p_\uparrow^\dagger d_\downarrow^\dagger+d_\uparrow^\dagger p_\downarrow^\dagger\right)|0\rangle=-\sqrt2\,t\,|S\rangle ,
\end{equation}
because exchanging two creation operators changes the sign. The state $p^2$ couples to $S$ in the same way. The eigenvalue condition is
\begin{equation}
\begin{vmatrix}A-E&-\sqrt2t&0\\-\sqrt2t&D-E&-\sqrt2t\\0&-\sqrt2t&-E\end{vmatrix}=0 .
\end{equation}
Expanding along the first row gives
\begin{equation}
-E(A-E)(D-E)-2t^2(A-E)+2t^2E=0 ,
\end{equation}
and, after a change of overall sign and multiplying out,
\begin{equation}
E^3-(A+D)E^2+(AD-4t^2)E+2t^2A=0 .
\label{cubic}
\end{equation}
$E(2)$ is the lowest root. The triplet has energy $D$, since the Pauli principle forbids its hopping. It lies higher, because mixing $S$ with $p^2$ alone already gives a singlet below $D$.

\textbf{Q:} Put in numbers. Does the choice of form show?

\textbf{A:} Keep $U=0.30$ and $t=0.04$ hartree and set $\Delta=0.06$ hartree. These are round model values, not those of a material. The reference levels are
\begin{equation}
\varepsilon_\mp=\frac\Delta2\mp\sqrt{\frac{\Delta^2}4+t^2}=0.03\mp0.05\ \text{hartree}.
\end{equation}
The derivative of a level with respect to $\Delta$ is its $d$ weight. For the bonding level this is
\begin{equation}
w=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+4t^2}}\right)=\frac12\left(1-\frac{0.06}{0.10}\right)=0.2 .
\end{equation}
Two electrons are bonding and one is antibonding, so $N_d=2w+(1-w)=1.2$. The third and fourth electrons enter the same level, so the reference has no gap. The potentials are
\begin{align}
\mu_{\rm FLL}&=0.30\times0.7=0.21, & D&=-0.15\ \text{hartree},\\
\mu_{\rm AMF}&=0.30\times0.6=0.18, & D&=-0.12\ \text{hartree}.
\end{align}
For FLL, $A=0$, and (\ref{cubic}) factorises into $E(E^2-DE-4t^2)=0$. In hartree,
\begin{align}
E(2)&=-0.075-\sqrt{0.075^2+4\times0.04^2}=-0.1847,\\
E(3)&=-0.075-\sqrt{0.075^2+0.04^2}=-0.1600,\\
G_{\rm FLL}&=0-0.1847+0.3200=0.1353 .
\end{align}
For AMF the energies for two, three and four electrons are $-0.1554$, $-0.1285$ and $0.0600$ hartree, so
\begin{equation}
G_{\rm AMF}=0.0600-0.1554+0.2570=0.1616\ \text{hartree},
\end{equation}
or 0.1615 before the energies are rounded. The gaps are 3.68 eV for FLL and 4.40 eV for AMF. With the same $U$, $t$ and reference, the form of the correction moves the gap by 0.71 eV. With no correction it would be 7.42 eV.

\section{Why the gap moves, and when it does not}

\textbf{Q:} The potentials differ by 0.030 hartree and the gaps by 0.026. Is that near-equality an accident?

\textbf{A:} No. By the Hellmann--Feynman theorem $dE(N)/d\mu_{\rm dc}=-n_d(N)$, where $n_d(N)$ is the ground-state $d$ occupation. Therefore
\begin{equation}
\frac{dG}{d\mu_{\rm dc}}=-\left\{[n_d(4)-n_d(3)]-[n_d(3)-n_d(2)]\right\}.
\label{slope}
\end{equation}
The first bracket is the $d$ charge gained on adding an electron, the second the $d$ charge lost on removing one. At the FLL point the occupations for two, three and four electrons are 1.000, 1.059 and 2.000. Addition puts 0.941 electrons into $d$, while removal takes 0.059 from it. The slope is $-0.88$. At the AMF point it is $-0.86$, and the mean between the two points is $-0.873$. Multiplied by the potential difference of $-0.030$ hartree, this gives the 0.026 hartree. The electron is added mainly to $d$ and removed mainly from $p$, so the gap follows the distance $D+U$ from the ligand level to the energy for adding a second $d$ electron. Hopping makes it somewhat smaller than $D+U$ here.

\textbf{Q:} Then a gap between two $d$ states should not care.

\textbf{A:} Let $t\to0$ to see the regimes. Then $E(3)$ is the smaller of $2D+U$ and $D$, and $E(2)$ is the smallest of $2D+U$, $D$ and 0:
\begin{align}
D>0:&\quad G=(2D+U)+0-2D=U,\\
-U<D<0:&\quad G=(2D+U)+D-2D=D+U,\\
D<-U:&\quad G=(2D+U)+(2D+U)-2(2D+U)=0 .
\end{align}
The first is a Mott--Hubbard gap, independent of $\mu_{\rm dc}$. The second is a charge-transfer gap, $\Delta+U-\mu_{\rm dc}$, which falls one for one with $\mu_{\rm dc}$. In the third the $d$ shell is full and the hole sits on the uncorrelated ligand. If both forms lie in the second range,
\begin{equation}
G_{\rm AMF}-G_{\rm FLL}=\mu_{\rm FLL}-\mu_{\rm AMF}=\frac U2(N_d-1).
\end{equation}
With $N_d$ held at 1.2 this is 0.030 hartree. Hopping reduces it to 0.026 in our case.

For the Mott--Hubbard side with weak hopping, use second-order perturbation theory. The state $p^2$ is lowered by $2t^2/D$ and the three-electron state by $t^2/(D+U)$. Thus
\begin{equation}
G\simeq U-\frac{2t^2}{D}+\frac{2t^2}{D+U},\qquad
\frac{dG}{d\mu_{\rm dc}}\simeq-\frac{2t^2}{D^2}+\frac{2t^2}{(D+U)^2},
\end{equation}
where the second expression uses $dD=-d\mu_{\rm dc}$. At $D=0.60$ hartree these give 0.298 hartree and $-0.005$, in agreement with diagonalization.

\textbf{Q:} So deep in that regime I may forget the correction?

\textbf{A:} For this gap, nearly. Not for every property. The two three-electron states are separated by $2\sqrt{[(D+U)/2]^2+t^2}$, which tends to $D+U$ for weak hopping. This charge-transfer excitation still moves with $\mu_{\rm dc}$. Nor does a large $U$ alone put you in that regime; the sign and size of $D$ decide. Our uncorrected case, $D=0.06$ hartree, is close to the border, and its slope is $-0.27$. Raising $\mu_{\rm dc}$ from 0 to 0.5 hartree takes the gap from 0.273 to 0.0006 hartree at unchanged $U$.

\section{Which form, and which occupation}

\textbf{Q:} If the choice matters, which form is correct?

\textbf{A:} That depends on what the reference level contains. In one case it can be worked out. Suppose the reference is the spin-symmetric mean field of this same Hamiltonian, with bare $d$ level $D_0$. Mean field treats the two spins as independent, each with $d$ occupation $N_d/2$, so the repulsion energy is $UN_d^2/4$. Its derivative shifts the level:
\begin{equation}
\Delta=D_0+\frac{UN_d}{2}.
\end{equation}
The amount to remove is $UN_d/2$, which is the AMF potential for one orbital. Take $D_0=-0.12$ hartree. Minimizing the mean-field energy gives $N_d=1.2$ and $\Delta=-0.12+0.18=0.06$ hartree, our reference. AMF therefore restores the true gap of this model, 0.162 hartree. FLL gives 0.135 hartree, 16\% below it.

\textbf{Q:} Then I should use AMF.

\textbf{A:} The argument does not reach that far. It needs a reference whose share of $U$ is known. A Hartree-only reference, for example, has the energy $UN_d^2/2$, self-repulsion included, and its level contains $UN_d$, twice as much at the same $N_d$. A density-functional reference is neither of these. Its exchange-correlation potential depends on the whole density and is not written in terms of the model's $U$, so this derivation does not tell us how much to subtract.

\textbf{Q:} Could I at least remove the ambiguity by taking $N_d$ from the correlated ground state?

\textbf{A:} You reduce it here. Repeating the calculation until $N_d$ agrees with $n_d(3)$ gives $N_d=1.036$ and a gap of 4.84 eV for FLL, and $N_d=1.034$ and 4.97 eV for AMF. The forms now differ by 0.13 eV instead of 0.71 eV, because both occupations are close to half filling, where the potentials coincide. With the nominal value $N_d=1$ they are identical and give 5.08 eV.

Agreement between the forms is not accuracy, though. In the mean-field benchmark the true gap is 4.40 eV, and the self-consistent values lie 10\% and 13\% above it. What must be removed there is the repulsion that the reference put in, and that was set by the reference occupation, 1.2.

\textbf{Q:} So when I report a charge-transfer gap, $U$ alone does not define the calculation.

\textbf{A:} No. State the form of the correction, the occupation used in it, and the resulting $\mu_{\rm dc}$. Then vary $\mu_{\rm dc}$ and see how far the gap follows. Equation (\ref{slope}) tells you how to read the response in this model: a slope near $-1$ means that the gap rests on the $d$--$p$ distance, and a slope near 0 with a gap close to $U$ means that it does not. The slope is also near 0 for $D<-U$, where the gap is almost closed: at $D=-0.44$ hartree it is $-0.013$, yet raising $\mu_{\rm dc}$ by 0.03 hartree removes 43\% of the remaining gap of 0.0006 hartree. The numerical output lists the energies and occupations for two, three and four electrons without correction, with FLL and AMF at $N_d=1.2$, and with the nominal $N_d=1$.

\section*{Calculated quantities}
\begin{verbatim}
Inputs: U = 0.30, t = 0.04, delta = 0.06 hartree
Reference d occupation = 1.2000 electrons
Reference gap (U = 0) = 0.0000 hartree
d-only dimer gap, mu = 0: 0.26000 hartree
d-only dimer gap, mu = 0.21: 0.26000 hartree
[none] mu = 0.0000, D = 0.0600 hartree
  E(2), E(3), E(4) = -0.03597, 0.05561, 0.42000 hartree
  n_d(2), n_d(3), n_d(4) = 0.2955, 1.0119, 2.0000
  gap = 0.27281 hartree = 7.424 eV
  dG/dmu = -0.2717 (no unit)
[FLL] mu = 0.2100, D = -0.1500 hartree
  E(2), E(3), E(4) = -0.18466, -0.16000, 0.00000 hartree
  n_d(2), n_d(3), n_d(4) = 1.0000, 1.0588, 2.0000
  gap = 0.13534 hartree = 3.683 eV
  dG/dmu = -0.8824 (no unit)
[AMF] mu = 0.1800, D = -0.1200 hartree
  E(2), E(3), E(4) = -0.15544, -0.12849, 0.06000 hartree
  n_d(2), n_d(3), n_d(4) = 0.9471, 1.0431, 2.0000
  gap = 0.16154 hartree = 4.396 eV
  dG/dmu = -0.8610 (no unit)
[nominal] mu = 0.1500, D = -0.0900 hartree
  E(2), E(3), E(4) = -0.12792, -0.09736, 0.12000 hartree
  n_d(2), n_d(3), n_d(4) = 0.8850, 1.0328, 2.0000
  gap = 0.18680 hartree = 5.083 eV
  dG/dmu = -0.8195 (no unit)
mu_AMF - mu_FLL = -0.0300 hartree
G_AMF - G_FLL = 0.02620 hartree = 0.713 eV
Same difference for t -> 0 = 0.0300 hartree
Mean slope between FLL and AMF = -0.8732
Self-consistent FLL: N_d = 1.0360, mu = 0.16081 hartree
  gap = 0.17785 hartree = 4.839 eV
Self-consistent AMF: N_d = 1.0343, mu = 0.15514 hartree
  gap = 0.18257 hartree = 4.968 eV
Scan of the gap with mu (both in hartree):
  mu = 0.0: gap = 0.27281
  mu = 0.1: gap = 0.22489
  mu = 0.2: gap = 0.14414
  mu = 0.3: gap = 0.05747
  mu = 0.4: gap = 0.00681
  mu = 0.5: gap = 0.00064
Mott-Hubbard case D = 0.60: gap = 0.29824 hartree
  dG/dmu = -0.0048 (no unit)
Benchmark bare d level = -0.1200 hartree
  mean-field N_d = 1.2000, d level = 0.0600 hartree
  true gap = 0.16154 hartree
  gap after AMF = 0.16154 hartree
  gap after FLL = 0.13534 hartree
\end{verbatim}
